# Spin injection into a semiconductor through a transparent and a tunnel contact: test program

```python
"""Spin injection from a ferromagnet F into a semiconductor N.
Result under test: P = (beta*rF + gamma*rb) / (rF + rN + rb)
P: current polarization at the contact; beta, gamma: polarizations of F, contact
rF, rN: spin resistances (resistivity parameter times spin diffusion length)
rb: contact parameter; channel resistances are 2(1-gamma)rb and 2(1+gamma)rb
The formula is compared with a two-channel resistor ladder (Kirchhoff's laws).
SI units inside the program; energies in the Schottky estimate are in eV."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e, kB, hbar = const.e, const.k, const.hbar


def formula(rF, rN, rb, beta, gamma):
    return (beta * rF + gamma * rb) / (rF + rN + rb)


def ladder(rF, lF, beta, rN, lN, rb, gamma, cells=4000, extent=15.0):
    """Spin current per unit total current in every segment of the ladder.
    Returns contact value, splitting/j at first N node, N positions, N values."""
    dF, dN = extent * lF / cells, extent * lN / cells
    rhoF, rhoN = rF / lF, rN / lN
    rung = np.r_[np.full(cells, 4 * rhoF * lF**2 / dF),
                 np.full(cells, 4 * rhoN * lN**2 / dN)]
    total = np.r_[2 * rhoF * dF, np.full(cells - 1, 4 * rhoF * dF),
                  2 * rhoF * dF + 4 * rb + 2 * rhoN * dN,
                  np.full(cells - 1, 4 * rhoN * dN), 2 * rhoN * dN]
    drive = np.r_[2 * beta * rhoF * dF,
                  np.full(cells - 1, 4 * beta * rhoF * dF),
                  2 * beta * rhoF * dF + 4 * gamma * rb, np.zeros(cells)]
    bands = np.zeros((3, 2 * cells + 1))
    bands[0, 1:] = -rung
    bands[2, :-1] = -rung
    bands[1] = total + np.r_[0, rung] + np.r_[rung, 0]
    p = solve_banded((1, 1), bands, drive)
    splitting = rung[cells] * (p[cells] - p[cells + 1]) / 2
    x = np.arange(1, cells) * dN
    return p[cells], splitting, x, p[cells + 1:2 * cells]


# Inputs: the four given numbers and rough Co / n-GaAs parameters
beta = gamma = 0.5
rb = 4e-9
rhoF, lF = 1e-7, 40e-9
rhoN, lN = 2e-3, 2e-6
rF, rN = rhoF * lF, rhoN * lN
assert np.isclose(rF, 4e-15) and np.isclose(rN, 4e-9)
T, n, j = 300.0, 5e21, 1e6
mass, eps = 0.067 * const.m_e, 12.9 * const.epsilon_0
Vt = kB * T / e

# Ladder against formula, including cases with unequal parameters
P0, P1 = formula(rF, rN, 0, beta, gamma), formula(rF, rN, rb, beta, gamma)
L0 = ladder(rF, lF, beta, rN, lN, 0, gamma)
L1 = ladder(rF, lF, beta, rN, lN, rb, gamma)
assert abs(L0[0] / P0 - 1) < 2e-5 and abs(L1[0] / P1 - 1) < 2e-5
for a, b, c, bt, gm in [(1., 2., .7, .46, .2), (3., .5, .4, .3, -.6),
                        (.2, 1., 5., .8, .35)]:
    numeric = ladder(a, 1.3, bt, b, 0.6, c, gm)[0]
    assert abs(numeric - formula(a, b, c, bt, gm)) < 2e-5

# Spin splitting at the contact and decay of polarization in N
half_cell = 15 * lN / 4000 / 2
assert abs(L1[1] / (2 * rN * P1 * np.exp(-half_cell / lN)) - 1) < 1e-4
near = L1[2] < 3 * lN
assert np.allclose(L1[3][near], P1 * np.exp(-L1[2][near] / lN), rtol=1e-4)
split0, split1 = 2 * rN * P0 * j, 2 * rN * P1 * j
V_up = 2 * (1 - gamma) * rb * (1 + P1) / 2 * j
V_down = 2 * (1 + gamma) * rb * (1 - P1) / 2 * j

# Other readings and remedies
rb_measured = rb / (1 - gamma**2)
P_measured = formula(rF, rN, rb_measured, beta, gamma)
beta_high = 0.99
rF_high = rF * (1 - beta**2) / (1 - beta_high**2)
P_high = ladder(rF_high, lF, beta_high, rN, lN, 0, gamma)[0]
assert abs(P_high / formula(rF_high, rN, 0, beta_high, gamma) - 1) < 2e-5
rb_90 = brentq(lambda r: ladder(rF, lF, beta, rN, lN, r, gamma)[0]
               - 0.9 * gamma, rN, 100 * rN, xtol=1e-16)
assert abs(rb_90 / (9 * rN) - 1) < 1e-3

# Spin drift in N, from the steady drift-diffusion equation
mobility = 1 / (e * n * rhoN)
diffusion = mobility * Vt
lifetime = lN**2 / diffusion
field = j * rhoN
drift = field * lN / (2 * Vt)


def spin_outflow(a, length=30.0, points=30001):
    """Scaled spin flux at the contact for unit spin density there."""
    h = length / (points - 1)
    m = points - 2
    bands = np.zeros((3, m))
    bands[0, 1:] = 1 / h**2 - a / h
    bands[1] = -2 / h**2 - 1
    bands[2, :-1] = 1 / h**2 + a / h
    rhs = np.zeros(m)
    rhs[0] = -(1 / h**2 + a / h)
    s = np.r_[1.0, solve_banded((1, 1), bands, rhs), 0.0]
    return trapezoid(s, dx=h)  # steady flux equals total spin relaxation


P_drift = []
for a in (drift, -drift):
    r_eff = rN * (np.sqrt(1 + a * a) - a)
    assert abs(rN / spin_outflow(a) / r_eff - 1) < 1e-5
    P_drift.append(formula(rF, r_eff, rb, beta, gamma))
assert abs(spin_outflow(1.0) * (np.sqrt(2) - 1) - 1) < 1e-5
r_num = rN / spin_outflow(drift)
P_full = brentq(lambda P: (rb * (gamma - P) + rF * (beta - P)) * j
                - Vt * np.arctanh(P * j * r_num / Vt), 0, 1)
assert abs(P_full / P_drift[0] - 1) < 1e-3
density_pol = np.tanh(split1 / (2 * Vt))

# Schottky barrier: WKB tunnelling plus thermionic emission at zero bias
barrier = 0.7
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5


def action_shape(u):
    """Integral of sqrt(y*y-u) from sqrt(u) to 1."""
    w = np.sqrt(1 - u)
    return 0.5 * (w - u * np.log((1 + w) / np.sqrt(u)))


assert abs(quad(lambda y: np.sqrt(max(y * y - 0.3, 0)), np.sqrt(0.3), 1)[0]
           - action_shape(0.3)) < 1e-6


def schottky(doping):
    """Depletion width and contact resistance-area product."""
    def density(eta):
        top = np.sqrt(max(eta, 0) + 40)
        val = quad(lambda q: 2 * q * q / (1 + np.exp(q * q - eta)), 0, top)[0]
        return Nc * 2 / np.sqrt(np.pi) * val
    eta = brentq(lambda t: np.log(density(t) / doping), -40, 60)
    fermi = eta * Vt
    bend = barrier + fermi
    width = np.sqrt(2 * eps * bend / (e * doping))
    u = np.linspace(1e-12, 1, 40001)
    decay = 2 * width * np.sqrt(2 * mass * e * bend) / hbar * action_shape(u)
    occupied = 1 / (1 + np.exp((u * bend - fermi) / Vt))
    tunnel = trapezoid(np.exp(-decay) * occupied, u * bend)
    over = Vt * np.log1p(np.exp(-barrier / Vt))
    G = e**2 * mass / (2 * np.pi**2 * hbar**3) * (tunnel + over) * e
    return width, 1 / G


# Wide-barrier limit against the kinetic flux n*v/4 over the barrier
speed = np.sqrt(8 * kB * T / (np.pi * mass))
G_kinetic = e * Nc * np.exp(-barrier / Vt) * speed / 4 / Vt
assert abs(schottky(1e16)[1] * G_kinetic - 1) < 0.02
dopings = (n, 5e24, 2e25)
contacts = [schottky(d) for d in dopings]
assert contacts[0][1] > contacts[1][1] > contacts[2][1]

print(f"polarizations beta, gamma: {beta}, {gamma}")
print(f"F resistivity parameter: {rhoF:.1e} ohm m")
print(f"F spin diffusion length: {lF*1e9:.0f} nm")
print(f"N resistivity: {rhoN:.1e} ohm m")
print(f"N spin diffusion length: {lN*1e6:.1f} um")
print(f"spin resistance F: {rF:.2e} ohm m2")
print(f"spin resistance N: {rN:.2e} ohm m2")
print(f"tunnel contact parameter rb: {rb:.2e} ohm m2")
print(f"ratio rN/rF: {rN/rF:.3e}")
print(f"P transparent, formula: {P0:.5e}")
print(f"P transparent, ladder: {L0[0]:.5e}")
print(f"P tunnel, formula: {P1:.6f}")
print(f"P tunnel, ladder: {L1[0]:.6f}")
print(f"P transparent in percent: {100*P0:.2e} %")
print(f"P tunnel in percent: {100*P1:.2f} %")
print(f"gain tunnel/transparent: {P1/P0:.4e}")
print(f"rb if 4e-9 is the measured product: {rb_measured:.3e} ohm m2")
print(f"P tunnel in that reading: {P_measured:.4f}")
print(f"measured product if rb is 4e-9: {rb*(1-gamma**2):.2e} ohm m2")
print(f"rF for beta={beta_high}, same measured rho: {rF_high:.3e} ohm m2")
print(f"P transparent for beta={beta_high}: {P_high:.3e}")
print(f"rb needed for P = 0.9 gamma: {rb_90:.3e} ohm m2")
print(f"temperature: {T:.0f} K; thermal voltage: {Vt*1e3:.2f} mV")
print(f"current density: {j/1e4:.0f} A/cm2")
print(f"spin splitting in N, transparent: {split0*1e3:.2e} mV")
print(f"spin splitting in N, tunnel: {split1*1e3:.3f} mV")
print(f"contact voltage, up channel: {V_up*1e3:.3f} mV")
print(f"contact voltage, down channel: {V_down*1e3:.3f} mV")
print(f"P tunnel 2 um into N: {P1*np.exp(-2e-6/lN):.4f}")
print(f"electron density: {n/1e6:.1e} cm^-3")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"diffusion constant: {diffusion*1e4:.0f} cm2/s")
print(f"spin lifetime: {lifetime*1e9:.3f} ns")
print(f"field in N: {field/100:.1f} V/cm")
print(f"drift parameter a: {drift:.4f}")
print(f"P tunnel with drift, injection: {P_drift[0]:.4f}")
print(f"P tunnel with drift, extraction: {P_drift[1]:.4f}")
print(f"P with drift and nonlinear splitting: {P_full:.4f}")
print(f"density polarization at contact, no drift: {density_pol:.4f}")
print(f"density / conduction-band Nc: {n/Nc:.4f}")
print(f"down-channel contact voltage divided by 1 nm: {V_down/1e-9/1e8:.3f} MV/cm")
print(f"Schottky barrier height (rough): {barrier:.1f} eV")
for d, (w, ra) in zip(dopings, contacts):
    print(f"doping {d/1e6:.0e} cm^-3: depletion width {w*1e9:.1f} nm, "
          f"contact {ra:.1e} ohm m2")
print("tests ok")
```

It prints:

```
polarizations beta, gamma: 0.5, 0.5
F resistivity parameter: 1.0e-07 ohm m
F spin diffusion length: 40 nm
N resistivity: 2.0e-03 ohm m
N spin diffusion length: 2.0 um
spin resistance F: 4.00e-15 ohm m2
spin resistance N: 4.00e-09 ohm m2
tunnel contact parameter rb: 4.00e-09 ohm m2
ratio rN/rF: 1.000e+06
P transparent, formula: 5.00000e-07
P transparent, ladder: 5.00000e-07
P tunnel, formula: 0.250000
P tunnel, ladder: 0.250000
P transparent in percent: 5.00e-05 %
P tunnel in percent: 25.00 %
gain tunnel/transparent: 5.0000e+05
rb if 4e-9 is the measured product: 5.333e-09 ohm m2
P tunnel in that reading: 0.2857
measured product if rb is 4e-9: 3.00e-09 ohm m2
rF for beta=0.99, same measured rho: 1.508e-13 ohm m2
P transparent for beta=0.99: 3.731e-05
rb needed for P = 0.9 gamma: 3.600e-08 ohm m2
temperature: 300 K; thermal voltage: 25.85 mV
current density: 100 A/cm2
spin splitting in N, transparent: 4.00e-06 mV
spin splitting in N, tunnel: 2.000 mV
contact voltage, up channel: 2.500 mV
contact voltage, down channel: 4.500 mV
P tunnel 2 um into N: 0.0920
electron density: 5.0e+15 cm^-3
mobility: 6242 cm2/Vs
diffusion constant: 161 cm2/s
spin lifetime: 0.248 ns
field in N: 20.0 V/cm
drift parameter a: 0.0774
P tunnel with drift, injection: 0.2597
P tunnel with drift, extraction: 0.2403
P with drift and nonlinear splitting: 0.2596
density polarization at contact, no drift: 0.0387
density / conduction-band Nc: 0.0115
down-channel contact voltage divided by 1 nm: 0.045 MV/cm
Schottky barrier height (rough): 0.7 eV
doping 5e+15 cm^-3: depletion width 408.3 nm, contact 1.2e+00 ohm m2
doping 5e+18 cm^-3: depletion width 15.6 nm, contact 1.6e-07 ohm m2
doping 2e+19 cm^-3: depletion width 8.9 nm, contact 1.5e-10 ohm m2
tests ok
```
